# Surface Hydrogen, V/III Ratio and Carbon Acceptors in GaAs from Trimethylgallium

## Result

When GaAs is grown from trimethylgallium and arsine, cutting the arsine flow at fixed gallium flux and temperature raises the carbon content. A competition on the surface is sufficient to produce this trend. A methyl group either picks up a hydrogen atom and leaves as methane, or desorbs, or loses hydrogen itself and is built in as carbon. Arsine supplies the surface hydrogen, so less arsine leaves more methyl to the last route. The carbon built in per gallium atom is

$$x=\frac{\nu k_c}{k_r h+k_d+k_c},$$

where $h$ is the hydrogen coverage, $\nu$ the number of methyls arriving per gallium atom, and $k_r$, $k_d$, $k_c$ are the rate constants of methane formation, methyl desorption and carbon incorporation.

Two qualifications matter in practice. In this hydrogen model the V/III ratio alone does not fix the carbon level, because changing the gallium flux has a different effect from changing the arsine flux. And the trend does not prove the hydrogen mechanism: arsenic competing with carbon for the same lattice site gives a trend of the same sign.

## The competition model

Let $m$ and $h$ be the numbers of methyl groups and hydrogen atoms per surface site. Both are small, so blocking of sites is left out at first. The adsorbates are taken as well mixed, so that the rate at which they meet is proportional to the product of their coverages. Fluxes are in monolayers per second (ML/s), one monolayer being one atom per surface site.

Gallium arrives at flux $G$ and brings methyl at the rate $\nu G$. With input ratio $r=$ V/III, arsine arrives in proportion to $rG$ and leaves $\eta$ hydrogen atoms adsorbed per molecule supplied. The hydrogen supply is therefore $S=\eta rG$. The carrier gas H$_2$ is assumed not to dissociate on the surface. Writing $K=k_d+k_c$, the balances are

$$\frac{dm}{dt}=\nu G-k_r m h-Km,$$

$$\frac{dh}{dt}=S-2k_2h^2-k_r m h .$$

Here $k_2h^2$ is the rate of H$_2$ formation; the factor 2 appears because each event removes two atoms. Each methane event removes one methyl and one hydrogen, so the same term stands in both equations. The hydrogen released when a methyl is built in is neglected for now.

In the steady state the first balance gives

$$m=\frac{\nu G}{k_r h+K}.$$

Carbon is built in at the rate $k_cm$. Dividing by $G$ gives $x=k_cm/G$, which is the formula above. Multiplying $x$ by the gallium site density of the crystal gives the carbon density.

The hydrogen coverage is not free: methyl consumes it. Inserting $m$ into the second balance gives

$$S=2k_2h^2+\nu G\,\frac{k_r h}{k_r h+K}.$$

The right side is zero at $h=0$, grows without limit, and rises strictly with $h$, since both terms do. There is thus one steady state for each pair of fluxes. A smaller $S$ at fixed $G$ requires a smaller $h$, and a smaller $h$ makes $x$ larger. Within the model, this proves the trend for any positive rate constants.

The steady state is also stable. Differentiating the two balances with respect to $m$ and $h$ gives the matrix

$$J=\begin{pmatrix}-(k_rh+K)&-k_rm\\-k_rh&-(4k_2h+k_rm)\end{pmatrix}.$$

Its trace is negative. In its determinant the products $k_r^2mh$ cancel:

$$\det J=(k_rh+K)(4k_2h+k_rm)-k_r^2mh=4k_2h(k_rh+K)+Kk_rm>0 .$$

A negative trace and a positive determinant mean that small disturbances die out.

## How steep is the trend?

Define the fraction of methyl that leaves as methane, and the two hydrogen losses:

$$\phi=\frac{k_rh}{k_rh+K},\qquad L=2k_2h^2,\qquad R=\nu G\phi,\qquad S=L+R .$$

Since $1-\phi=K/(k_rh+K)$, the carbon formula can also be written $x=(\nu k_c/K)(1-\phi)$.

Logarithmic derivatives give the local power laws. From the formula for $x$,

$$\frac{d\ln x}{d\ln h}=-\frac{k_rh}{k_rh+K}=-\phi .$$

From the definition of $\phi$, $d\ln\phi/d\ln h=1-\phi$. Hence at fixed $G$ a change $d\ln h$ alters $L$ by $2L\,d\ln h$ and $R$ by $R(1-\phi)\,d\ln h$. Their sum is

$$dS=D\,d\ln h,\qquad D=2L+R(1-\phi).$$

Because $dS=S\,d\ln S$, it follows that $d\ln h/d\ln S=S/D$, and the arsine exponent is

$$\alpha\equiv-\left.\frac{d\ln x}{d\ln S}\right|_G=\frac{\phi S}{2L+R(1-\phi)} .$$

**Plentiful hydrogen.** If nearly all methyl leaves as methane ($\phi\to1$) and nearly all hydrogen leaves as H$_2$ ($L\gg R$), then $S\approx L$ and $\alpha\to1/2$. The coverage is $h\approx\sqrt{S/2k_2}$, so that

$$x\approx\frac{\nu k_c}{k_r}\sqrt{\frac{2k_2}{S}} .$$

The square root arises because hydrogen atoms remove one another in pairs. In this regime halving the carbon costs four times the arsine.

**Scarce hydrogen.** Let methane formation be very fast and $S<\nu G$. A finite $h$ would then convert all methyl, which needs more hydrogen than is supplied. So $h$ must tend to zero while $k_rh$ stays finite. Then $L\to0$, $R=S$ and $\phi=S/(\nu G)$, which gives

$$x=\frac{k_c}{K}\left(\nu-\frac SG\right).$$

Hydrogen is used up by methyl one for one, as in a titration. The carbon content falls linearly with arsine towards a threshold at $S=\nu G$, that is, at $r=\nu/\eta$. Finite rates round off this threshold, but the fall near it can still be steeper than $1/r$. With $S=L+R$, the condition $\alpha>1$ becomes

$$R(2\phi-1)>L(2-\phi).$$

Methane formation must take a large share of both the methyl and the hydrogen. With no surface hydrogen at all, $x$ reaches its ceiling $\nu k_c/K$, where desorption is the sole competitor.

## Why V/III is not enough

Now hold arsine fixed and change the gallium flux. The supply $S$ is constant, but $R$ contains $G$ explicitly, so

$$0=D\,d\ln h+R\,d\ln G .$$

This gives $d\ln h/d\ln G=-R/D$. Multiplying by $-\phi$,

$$\left.\frac{d\ln x}{d\ln G}\right|_S=\frac{\phi R}{D}=\alpha\frac RS .$$

More gallium raises the carbon fraction only through the extra hydrogen that its methyl consumes. If $R\ll S$, the effect is weak, although V/III changes as much as it would with arsine.

If both fluxes are scaled together, V/III stays fixed and the two exponents combine to

$$\left.\frac{d\ln x}{d\ln G}\right|_{r}=\alpha\left(\frac RS-1\right)=-\alpha\frac LS<0 .$$

Faster growth at the same V/III then gives less carbon per gallium, because the hydrogen coverage is higher. This assumes that $k_c$, $\nu$ and $\eta$ do not depend on growth rate.

## A worked example

Take growth at 923 K and 0.5 nm/s. The lattice constant of 0.5653 nm contains two gallium layers, so

$$G=\frac{0.5}{0.5653/2}=1.769\ \text{ML/s}.$$

The gallium site density is $2.214\times10^{22}$ cm$^{-3}$. The model parameters are round values, chosen to give plausible carbon densities and not measured: $\nu=1$, $\eta=0.5$, $k_r=8\times10^5$, $k_d=200$, $k_c=0.01$ and $k_2=2\times10^5$ s$^{-1}$. The value $\nu=1$ represents a precursor that has lost two methyls before reaching the surface.

At V/III $=10$ the hydrogen supply is $0.5\times10\times1.769=8.845$ ML/s. The steady-state equation gives $h=4.235\times10^{-3}$. The two losses are

$$L=2(2\times10^5)(4.235\times10^{-3})^2=7.174\ \text{ML/s},$$

$$R=8.845-7.174\approx1.67\ \text{ML/s}.$$

About four fifths of the hydrogen leaves as H$_2$. Yet $k_rh=3388$ s$^{-1}$ far exceeds $k_d$, so $\phi=0.944$ and most methyl leaves as methane. The carbon content is

$$x=\frac{0.01}{3388+200.01}=2.787\times10^{-6},$$

or $6.17\times10^{16}$ cm$^{-3}$. The exponent is

$$\alpha=\frac{0.9443\times8.845}{2(7.174)+1.670(0.0557)}=0.578 .$$

The table holds $G$ and temperature fixed while arsine varies. Its last column is the local exponent for a change of gallium at fixed arsine.

| V/III | carbon (cm$^{-3}$) | $\alpha$ | Ga exponent |
|---:|---:|---:|---:|
| 2 | $2.29\times10^{17}$ | 1.371 | 1.087 |
| 5 | $9.55\times10^{16}$ | 0.703 | 0.257 |
| 10 | $6.17\times10^{16}$ | 0.578 | 0.109 |
| 20 | $4.21\times10^{16}$ | 0.531 | 0.051 |
| 50 | $2.62\times10^{16}$ | 0.508 | 0.020 |
| 100 | $1.85\times10^{16}$ | 0.501 | 0.010 |

Carbon changes by a factor of 12.4 over the table. The steep end lies at V/III $=2$, which is the titration threshold $\nu/\eta$ for these parameters. The high end follows the square-root law. Without surface hydrogen the carbon density would be $1.11\times10^{18}$ cm$^{-3}$, about five times the value at V/III $=2$.

The difference between the two flows is large. Starting from V/III $=10$, doubling arsine lowers carbon by 32%. Halving gallium at fixed arsine also gives V/III $=20$, but solving the steady-state equation with $G=0.884$ ML/s gives $h=4.47\times10^{-3}$ and a fall of only about 5%. Doubling both fluxes leaves V/III at 10 and, with the exponent $-0.469$, lowers the carbon fraction by about 28%.

Two tests support these results. Integrating the balances in time from a bare surface reproduced the steady-state carbon content at all six ratios within a relative difference of $10^{-5}$. A simulation of random single events on 3000 well-mixed sites tested the mean balances themselves. It used $G=1$, $k_r=40$, $k_d=k_c=1$ and $k_2=50$, all per second, to make carbon events frequent. For $S=3$ and 1.5 it gave $x=0.124$ and 0.175, against 0.125 and 0.176 from the formula. Neither test shows that a real surface obeys the model.

## Arsenic competition gives the same trend

Suppose now that carbon can bind only at an open arsenic site. Let $v$ be the number of open sites per surface site. Each deposited gallium atom opens one; arsenic fills them at rate $f$ per open site, and methyl-derived carbon at rate $bm$:

$$\frac{dv}{dt}=G-fv-bmv .$$

For rare carbon, $bm\ll f$ and $v\approx G/f$. The incorporation constant $k_c$ is replaced by $bv$. If also $bv\ll k_rh+k_d$,

$$x=\frac{bmv}{G}\approx\frac{\nu b}{k_rh+k_d}\,\frac Gf .$$

At fixed $h$ and $G$, carbon falls as $1/f$. If the filling rate is proportional to arsine, this alone makes carbon rise at low V/III. When both mechanisms act, their exponents add, and $x$ varies locally as $S^{-(1+\alpha)}$.

This was tested at V/III $=10$ by integrating all three balances, with $f=50$ s$^{-1}$ and $b$ set so that $bG/f=0.01$ s$^{-1}$. The slope of $\ln x$ was $-0.578$ when hydrogen supply alone varied, $-1.000$ when arsenic filling alone varied, and $-1.578$ when both varied. A slope near $-1$ over a narrow range therefore does not identify the cause: the hydrogen model passes through that value near V/III $=3$, and arsenic competition gives it by itself. A wide range says more. Within the table's range, $\alpha$ stays within 0.1 of 1 only from V/III of about 2.5 to 3.2, and in a scan over the rate constants no choice held it near 1 over a decade of arsine. A slope of $-1$ over a decade points to site competition, or to a hydrogen loss that is not pairwise.

Three experiments separate the causes better than a V/III series:

- Add atomic hydrogen at fixed arsine, gallium and temperature. A fall in carbon supports the hydrogen route, provided the added hydrogen does not change the arsenic coverage.
- Supply arsenic without hydrogen. The hydrogen model predicts the ceiling $\nu k_c/K$, whereas site competition still predicts a fall with arsenic flux.
- Scale gallium and arsine together. If $f$ is proportional to arsine, $G/f$ is constant and site competition alone predicts no change. The hydrogen route predicts the exponent $-\alpha L/S$.

## What the model leaves out

**Carrier hydrogen.** The result at low V/III is sensitive to the assumption that H$_2$ does not dissociate. At 76 Torr, H$_2$ molecules strike each site about $9.9\times10^7$ times per second. A dissociative sticking probability of only $8.9\times10^{-9}$ would match the arsine-derived hydrogen at V/III $=2$. With a prefactor of one, that corresponds to a barrier of 1.47 eV. A sticking probability of $10^{-9}$ would supply 0.198 ML/s and lower the carbon there by 13%. At V/III of about 1.4 and above, a carrier contribution flattens the trend; well below the threshold a moderate one steepens it. The sticking probability is also not free: detailed balance ties it to $k_2$ and to the energy gained when H$_2$ adsorbs as two atoms. A simple lattice-gas estimate gives about $2\times10^{-11}$ for zero adsorption energy but $10^{-8}$ for 0.5 eV, which would halve the carbon at V/III $=2$. Neglecting the carrier gas therefore requires nearly thermoneutral or endothermic adsorption.

**Surface mixing.** Adsorbates must hop much faster than they react when they meet. With an attempt rate of $10^{13}$ s$^{-1}$, hopping is as slow as $k_r$ at a barrier of 1.30 eV. The mean balances need a barrier clearly below this; otherwise diffusion limits methane formation.

**Coverage.** Letting occupied sites hinder hydrogen uptake by a factor $(1-m-h)^2$, as for two free sites, and returning one hydrogen per incorporated methyl, raises carbon by 0.8% at V/III $=2$ and 1.5% at 100, relative to the dilute model. These corrections are negligible here. A methyl that loses all its hydrogen returns three atoms rather than one, but incorporation is so rare that this makes no visible difference.

**Temperature.** A rate with a net barrier of 1 eV rises by 7% for a 5 K increase at 923 K. The barrier is an illustrative choice; the actual shift depends on how the four rate constants vary together.

**Acceptors and holes.** The carbon density equals the acceptor density only if all carbon sits on arsenic sites and is not passivated by hydrogen. Even then, not every acceptor is ionized. For isolated acceptors of density $N$, without donors, the hole density $p$ obeys

$$\frac{p^2}{N-p}=\frac{N_v}{4}e^{-E_b/k_BT},$$

where $N_v$ is the effective density of valence-band states and 4 the acceptor degeneracy. With rough values of 0.026 eV for the binding energy $E_b$ and 0.5 electron masses for the holes, 81% are ionized at 300 K for V/III $=2$, and 98% for V/III $=100$. The hole density thus changes by a factor of about 10, less than the factor of 12.4 in carbon. At $2\times10^{17}$ cm$^{-3}$ the acceptors are not fully isolated: the screening length is only 4 to 5 acceptor radii. A screened-Coulomb estimate lowers $E_b$ to about 0.016 eV, which raises the ionized share to about 86% and the factor to about 11.

## Depth profiles

A change of arsine flow writes a carbon step into the layer. When V/III is switched from 100 to 2 at fixed gallium flux, the model surface settles within 1% of its new carbon rate in 12 ms. Only 0.006 nm grows in that time, far less than one atomic layer, so surface memory does not limit the step in this model. A gas exchange lasting 1 s would spread it over 0.5 nm.

Diffusion is a third source of broadening. A 500 nm layer takes 1000 s to grow. For a chosen constant diffusivity of $10^{-16}$ cm$^2$/s, a step made at the start spreads over a length of order

$$2\sqrt{Dt}=2\sqrt{10^{-16}\times1000}\ \text{cm}=6.3\ \text{nm},$$

where $D$ now denotes the diffusivity. The chosen value is typical of carbon in GaAs near 800 °C, so this is an upper estimate. Reported activation energies near 3 eV put the diffusivity at 923 K a few hundred times lower. The length scales as its square root and is then about 0.4 nm, no more than the gas exchange. Later anneals add to $Dt$.

## Comparison with real growth, and what to do

The temperature and growth rate are in the usual range for GaAs vapour-phase epitaxy. The lowest V/III ratio, 2, serves to show the threshold. Real growth there may lack enough arsenic and form gallium droplets, which the model excludes. The carbon densities follow from chosen rates and are not predictions for a particular reactor; at high V/III they lie well above the $10^{15}$ cm$^{-3}$ or less that is usual for this chemistry near 650 °C. While $k_c\ll k_d$, $x$ is proportional to $k_c$, so a smaller $k_c$ shifts the level without changing the exponents. Real reactors also break the assumption of constant $\eta$, since arsine decomposition depends on temperature and gas flow. At fixed $G$, only the product $\eta r$ enters. Halving $\eta$ at V/III $=10$ therefore gives the table's value for 5, a rise of 55%; doubling it gives the value for 20, a fall of 32%.

Where the hydrogen route dominates, the following rules apply:

- To reduce carbon, raise arsine rather than cut gallium. If methane formation clearly outpaces methyl desorption at the titration threshold, as in the example, the gain is largest near there (in the example $\alpha$ peaks at 1.51 at V/III $\approx1.6$) and shrinks to the square-root law at high V/III. That law holds only if hydrogen leaves in pairs; a dominant first-order loss would push the exponent towards 1. If desorption dominates there instead, the gain is weaker than the square-root law.
- To dope with carbon on purpose, avoid the steepest region if flow control is limited. A 1% arsine error changes carbon by about 1.4% at V/III $=2$, but by 0.5% at 100.
- When comparing runs, report both fluxes and the temperature, not V/III alone.
- Measure the total carbon as well as the hole density. A difference between them can come from incomplete ionization, compensation or hydrogen passivation, and does not by itself show a change in carbon uptake.

The numerical output below gives the coverages and remaining intermediate values.

## Table of computed values

```
temperature 923 K, kT 0.0795 eV
growth rate 0.5 nm/s, lattice constant 0.5653 nm
gallium flux G 1.769 ML/s
gallium site density 2.214e+22 cm^-3
methyl per Ga 1, adsorbed H per arsine 0.5
rate kr 8e+05 s^-1
rate kd 200 s^-1
rate kc 0.01 s^-1
rate k2 2e+05 s^-1
V/III where H supply equals methyl supply 2.0
V/III | h | m | carbon cm^-3 | alpha | Ga exponent
2 | 9.571e-04 | 1.832e-03 | 2.29e+17 | 1.371 | 1.087
5 | 2.649e-03 | 7.629e-04 | 9.55e+16 | 0.703 | 0.257
10 | 4.235e-03 | 4.930e-04 | 6.17e+16 | 0.578 | 0.109
20 | 6.322e-03 | 3.364e-04 | 4.21e+16 | 0.531 | 0.051
50 | 1.031e-02 | 2.094e-04 | 2.62e+16 | 0.508 | 0.020
100 | 1.472e-02 | 1.477e-04 | 1.85e+16 | 0.501 | 0.010
V/III 10: H supply 8.845 ML/s
V/III 10: H lost as H2 7.174 ML/s
V/III 10: H lost as methane 1.670 ML/s
V/III 10: kr*h 3388 s^-1, phi 0.9443
V/III 10: carbon per gallium 2.787e-06
V/III 10: exponent, both fluxes -0.469
carbon ratio, V/III 2 to 100: 12.40
carbon ceiling without H 1.11e+18 cm^-3
exponent with plentiful H 0.5001
events, S=3.0 s^-1: x 0.1240, formula 0.1250
events, S=1.5 s^-1: x 0.1748, formula 0.1757
site model, V/III 10: slope with H only -0.578
site model, V/III 10: slope with As only -1.000
site model, V/III 10: slope with both -1.578
blocking and H return, V/III 2: +0.77 %
blocking and H return, V/III 100: +1.49 %
carrier H2 pressure 76 Torr
H2 hits per site 9.89e+07 s^-1
H2 sticking equal to arsine at V/III 2: 8.9e-09
matching H2 barrier, unit prefactor 1.47 eV
H2 sticking 1e-09: H supply 0.198 ML/s
its carbon change at V/III 2: -12.9 %
hop barrier where hop rate = kr (1e13/s) 1.30 eV
5 K error, 1 eV net barrier 7.0 %
acceptor binding 0.026 eV, hole mass 0.5 m_e (rough)
ionized at 300 K, V/III 2: 81.3 %
ionized at 300 K, V/III 100: 97.8 %
settling after switch 100 to 2: 12.1 ms
thickness grown while settling 0.0061 nm
layer 500 nm, growth time 1000 s
chosen carbon diffusivity 1e-16 cm^2/s
diffusion length 2*sqrt(D*t) 6.3 nm
```
